# Configurational temperature from the Rugh identity as a time-step diagnostic: verification in Python

```python
# Result under test: the configurational temperature
#   k T_conf = <|F|^2> / <L>,  F = -grad U,  L = Laplacian of U,
# equals kT in the canonical ensemble.  If velocity Verlet with step h samples
# the canonical density of its shadow Hamiltonian, which a thermostat need not
# ensure (Langevin friction between steps gives another h^2 coefficient), then
#   T_conf/T_kin - 1 = h^2 [ <tr(K M^-1 K)>/(12 <L>) + <tr(M^-1 K)>/(6 n) ]
# to leading order.  K = Hessian of U, M = diagonal mass matrix,
# n = number of coordinates, T_kin = kinetic temperature at full steps.
# All quantities are in reduced units with Boltzmann constant k = 1.
import numpy as np

# ---------- Microcanonical identities, isotropic U = r^2/2 + g r^4/4 ----------
nodes, node_weights = np.polynomial.legendre.leggauss(300)
theta = 0.25 * np.pi * (nodes + 1)


def shell(energy, n, g):
    """Density of states (up to a constant) and averages at fixed energy."""
    r2max = 4 * energy / (1 + np.sqrt(1 + 4 * g * energy))
    r = np.sqrt(r2max) * np.sin(theta)
    kinetic = r2max * np.cos(theta)**2 * (0.5 + g * (r2max + r**2) / 4)
    w = node_weights * r**(n - 1) * kinetic**(n / 2 - 1)
    w = w * np.sqrt(r2max) * np.cos(theta)
    d1, d2 = r + g * r**3, 1 + 3 * g * r**2
    lap = d2 + (n - 1) * d1 / r
    div_conf = (n - 1) / (r * d1) - d2 / d1**2
    p2 = 2 * kinetic
    grad2 = d1**2 + p2
    div_full = (n + lap) / grad2 - 2 * (d2 * d1**2 + p2) / grad2**2
    total = w.sum()
    means = [(w * a).sum() / total for a in (d1**2, lap, div_conf, div_full)]
    return np.array([total] + means)


def shell_report(energy, n, g):
    d = 1e-4 * energy
    up, mid, down = (shell(e, n, g) for e in (energy + d, energy, energy - d))
    beta = (up[0] - down[0]) / (2 * d * mid[0])
    slope_f2 = (up[1] - down[1]) / (2 * d)
    return beta, slope_f2, mid


E0 = 2.0
beta3, df2, s3 = shell_report(E0, 3, 1.0)
assert abs(s3[4] / beta3 - 1) < 1e-5
assert abs(s3[3] / beta3 - 1) < 1e-5
assert abs((beta3 * s3[1] + df2) / s3[2] - 1) < 1e-5
beta2, _, s2 = shell_report(E0, 2, 1.0)
assert abs(s2[4] / beta2 - 1) < 1e-5
assert abs(s2[3] - beta2) > 0.1
print("MICROCANONICAL TEST, U = r^2/2 + r^4/4 (reduced units)")
print(f"energy E = {E0:.1f}")
print(f"n=3: 1/kT from density of states = {beta3:.6f}")
print(f"n=3: Rugh average, full gradient  = {s3[4]:.6f}")
print(f"n=3: Rugh average, configurational = {s3[3]:.6f}")
print(f"n=3: <F^2> = {s3[1]:.6f}, <L> = {s3[2]:.6f}")
print(f"n=3: d<F^2>/dE = {df2:.6f}")
print(f"n=3: (<F^2>/<L>)/kT = {beta3 * s3[1] / s3[2]:.6f}")
print(f"n=2: 1/kT from density of states = {beta2:.6f}")
print(f"n=2: configurational average (fails) = {s2[3]:.6f}")
for n_osc in (3, 30):
    b, _, s = shell_report(float(n_osc), n_osc, 0.0)
    ratio = b * s[1] / s[2]
    assert abs(ratio - (1 - 1 / n_osc)) < 1e-5
    print(f"harmonic n={n_osc}: (<F^2>/<L>)/kT = {ratio:.5f}")

# ---------- Coupled two-coordinate model with unequal masses ----------
m1, m2 = 1.0, 3.0


def model(x, y):
    u = x**2 / 2 + x**4 / 4 + y**2 + y**4 / 4 + x**2 * y / 2
    ux, uy = x + x**3 + x * y, 2 * y + y**3 + x**2 / 2
    return u, ux, uy, 1 + 3 * x**2 + y, 2 + 3 * y**2, x


def energies(x, y, px, py, h):
    u, ux, uy, kxx, kyy, kxy = model(x, y)
    vx, vy = px / m1, py / m2
    plain = u + px * vx / 2 + py * vy / 2
    vkv = kxx * vx**2 + kyy * vy**2 + 2 * kxy * vx * vy
    correction = vkv / 12 - (ux**2 / m1 + uy**2 / m2) / 24
    return np.array([plain, plain + h**2 * correction])


def energy_spread(h, duration=4.0):
    x, y, px, py = 1.0, 0.5, 0.5, -0.8
    start = energies(x, y, px, py, h)
    worst = np.zeros(2)
    for _ in range(round(duration / h)):
        _, ux, uy, *_ = model(x, y)
        px, py = px - h * ux / 2, py - h * uy / 2
        x, y = x + h * px / m1, y + h * py / m2
        _, ux, uy, *_ = model(x, y)
        px, py = px - h * ux / 2, py - h * uy / 2
        worst = np.maximum(worst, abs(energies(x, y, px, py, h) - start))
    return worst


coarse, fine = energy_spread(0.02), energy_spread(0.01)
order_ratio = coarse / fine
assert abs(order_ratio[0] - 4) < 0.4
assert abs(order_ratio[1] - 16) < 2.0
print("SHADOW HAMILTONIAN TEST, two coordinates, masses 1 and 3")
print(f"max change of H at h=0.02: {coarse[0]:.3e}")
print(f"max change of shadow H at h=0.02: {coarse[1]:.3e}")
print(f"reduction on halving h: H {order_ratio[0]:.2f}, "
      f"shadow H {order_ratio[1]:.2f}")

axis = np.linspace(-5, 5, 501)
X, Y = np.meshgrid(axis, axis, indexing="ij")
U2, UX, UY, KXX, KYY, KXY = model(X, Y)


def shadow_temperatures(s):
    """T_conf and T_kin for weight exp(-shadow H), with s = h^2, kT = 1."""
    axx = 1 / m1 + s * KXX / (6 * m1**2)
    ayy = 1 / m2 + s * KYY / (6 * m2**2)
    axy = s * KXY / (6 * m1 * m2)
    det = axx * ayy - axy**2
    w = np.exp(-U2 + s * (UX**2 / m1 + UY**2 / m2) / 24) / np.sqrt(det)
    t_conf = (w * (UX**2 + UY**2)).sum() / (w * (KXX + KYY)).sum()
    t_kin = (w * (ayy / m1 + axx / m2) / det).sum() / (2 * w.sum())
    return np.array([t_conf, t_kin])


canonical = shadow_temperatures(0.0)
assert abs(canonical[0] - 1) < 1e-9
ds = 1e-4
numeric = (shadow_temperatures(ds) - shadow_temperatures(-ds)) / (2 * ds)
W0 = np.exp(-U2)
W0 /= W0.sum()
trace_kmk = KXX**2 / m1 + KYY**2 / m2 + KXY**2 * (1 / m1 + 1 / m2)
derived = np.array([
    (W0 * trace_kmk).sum() / (12 * (W0 * (KXX + KYY)).sum()),
    -(W0 * (KXX / m1 + KYY / m2)).sum() / 12])
assert np.all(abs(numeric / derived - 1) < 1e-4)
print(f"canonical T_conf/T at h=0: {canonical[0]:.10f}")
print(f"h^2 coefficient of T_conf/T: quadrature {numeric[0]:.6f}, "
      f"formula {derived[0]:.6f}")
print(f"h^2 coefficient of T_kin/T: quadrature {numeric[1]:.6f}, "
      f"formula {derived[1]:.6f}")

# ---------- Harmonic oscillator trajectory, unit mass and frequency ----------
h_osc, q, p, sum_q2, sum_p2 = 0.5, 1.0, 0.3, 0.0, 0.0
for _ in range(100000):
    p -= h_osc * q / 2
    q += h_osc * p
    p -= h_osc * q / 2
    sum_q2 += q * q
    sum_p2 += p * p
osc_ratio = sum_q2 / sum_p2
osc_formula = 1 / (1 - h_osc**2 / 4)
assert abs(osc_ratio - osc_formula) < 1e-4
print(f"harmonic trajectory, h*Omega={h_osc}: T_conf/T_kin = "
      f"{osc_ratio:.5f}, formula {osc_formula:.5f}")

# ---------- Exact canonical averages of the periodic chain ----------
N, REPLICAS, T, TAU = 64, 100, 1.0, 0.5
grid = np.linspace(-5, 5, 301)
site = grid**4 / 4
bond = (grid[:, None] - grid[None, :])**2 / 2


def transfer_matrix(temp):
    a = np.exp(-(bond + (site[:, None] + site[None, :]) / 2) / temp)
    return a / np.linalg.eigvalsh(a)[-1]


def chain_averages(n, temp):
    """Exact <q^2>, <q^4> and potential energy per particle."""
    rho = np.diag(np.linalg.matrix_power(transfer_matrix(temp), n)).copy()
    rho /= rho.sum()
    fourth = rho @ grid**4
    return rho @ grid**2, fourth, temp / 2 - fourth / 4


def canonical_variance(n):
    """Canonical variance of the total energy, from the heat capacity."""
    d = 1e-3
    du = chain_averages(n, T + d)[2] - chain_averages(n, T - d)[2]
    return n * T**2 * (0.5 + du / (2 * d))


q2, q4, u_exact = chain_averages(N, T)
mean_lap = 2 + 3 * q2
mean_k2 = 4 + 12 * q2 + 9 * q4 + 2
slope_conf = mean_k2 / (12 * mean_lap)
slope_kin = mean_lap / 6
slope = slope_conf + slope_kin
var_exact = canonical_variance(N)
print("NOSE-HOOVER CHAIN (reduced units, unit mass and springs)")
print(f"particles {N}, replicas {REPLICAS}, kT = {T}, "
      f"thermostat time = {TAU}")
print(f"exact <q^2> = {q2:.5f}, <q^4> = {q4:.5f}")
print(f"exact <L>/N = {mean_lap:.5f}, <tr K^2>/N = {mean_k2:.5f}")
print(f"exact potential energy per particle = {u_exact:.5f}")
print(f"exact total-energy variance per particle = {var_exact / N:.5f}")
print(f"predicted h^2 coefficients: configurational {slope_conf:.5f}, "
      f"kinetic {slope_kin:.5f}, sum {slope:.5f}")

# Powers of the transfer matrix give exact conditional site probabilities.
powers = [np.eye(len(grid)), transfer_matrix(T)]
while len(powers) <= N:
    powers.append(powers[-1] @ powers[1])


def pick(weights, rng):
    """One grid index per row, with probability proportional to weights."""
    cumulative = np.cumsum(weights, axis=1)
    level = rng.random((len(weights), 1)) * cumulative[:, -1:]
    return (cumulative < level).sum(axis=1)


def canonical_start(rng):
    """Independent canonical configurations of the periodic chain."""
    first = pick(np.tile(np.diag(powers[N]), (REPLICAS, 1)), rng)
    chain = [first]
    for j in range(1, N):
        weights = powers[1][chain[-1]] * powers[N - j][:, first].T
        chain.append(pick(weights, rng))
    return grid[np.array(chain)]


# ---------- Nose-Hoover dynamics with a velocity Verlet core ----------
EQUILIBRATION, PRODUCTION = 50.0, 800.0


def simulate(h, seed, n, replicas, tau, exact_start):
    """Replica means of F^2, L, p^2, U per particle, and energy variance."""
    rng = np.random.default_rng(seed)
    if exact_start:
        x = canonical_start(rng)
    else:
        x = 0.6 * rng.standard_normal((n, replicas))
    heat_mass = n * T * tau**2
    one = np.eye(n)
    springs = 2 * one - np.roll(one, 1, 0) - np.roll(one, -1, 0)
    mom = np.sqrt(T) * rng.standard_normal((n, replicas))
    xi = np.sqrt(T / heat_mass) * rng.standard_normal(replicas)
    force = -(springs @ x + x * x * x)
    kin2 = np.einsum("ir,ir->r", mom, mom)
    sums, count = np.zeros((4, replicas)), 0
    energy_sum, energy_square = 0.0, 0.0
    first = round(EQUILIBRATION / h)
    stride = max(1, round(0.2 / h))
    for step in range(first + round(PRODUCTION / h)):
        xi += h / 4 * (kin2 - n * T) / heat_mass
        scale = np.exp(-xi * h / 2)
        mom *= scale
        kin2 *= scale * scale
        xi += h / 4 * (kin2 - n * T) / heat_mass
        mom += (h / 2) * force
        x += h * mom
        force = -(springs @ x + x * x * x)
        mom += (h / 2) * force
        kin2 = np.einsum("ir,ir->r", mom, mom)
        xi += h / 4 * (kin2 - n * T) / heat_mass
        scale = np.exp(-xi * h / 2)
        mom *= scale
        kin2 *= scale * scale
        xi += h / 4 * (kin2 - n * T) / heat_mass
        if step >= first and step % stride == 0:
            x2 = x * x
            quartic = np.einsum("ir,ir->r", x2, x2) / 4
            potential = -np.einsum("ir,ir->r", x, force) / 2 - quartic
            sums[0] += np.einsum("ir,ir->r", force, force)
            sums[1] += 2 * n + 3 * x2.sum(axis=0)
            sums[2] += kin2
            sums[3] += potential
            energy = kin2 / 2 + potential
            energy_sum += energy.mean()
            energy_square += (energy * energy).mean()
            count += 1
    variance = energy_square / count - (energy_sum / count)**2
    return sums / (count * n), variance


def analyse(data):
    """T_kin, T_conf, their mismatch and its standard error over replicas."""
    f2, lap, t_kin, _ = data.mean(axis=1)
    t_conf = f2 / lap
    spread = data[0] / f2 - data[1] / lap - data[2] / t_kin
    error = t_conf / t_kin * spread.std(ddof=1) / np.sqrt(data.shape[1])
    return t_kin, t_conf, t_conf / t_kin - 1, error


print(f"production time per replica = {PRODUCTION:.0f}")

# Control, reported without a test: shorter chain, slower thermostat, and a
# start from independent Gaussian coordinates, which is not canonical.
n_control, tau_control = 32, 1.0
data, variance = simulate(0.05, 100, n_control, 200, tau_control, False)
_, _, mismatch, err = analyse(data)
print(f"control h=0.05, {n_control} particles, thermostat time "
      f"{tau_control}, Gaussian start:")
print(f"  mismatch = {100 * mismatch:.3f} +- {100 * err:.3f} %, "
      f"energy variance/canonical = "
      f"{variance / canonical_variance(n_control):.4f}")

bias = {}
for index, h in enumerate((0.05, 0.10, 0.15, 0.20)):
    data, variance = simulate(h, 200 + index, N, REPLICAS, TAU, True)
    t_kin, t_conf, mismatch, err = analyse(data)
    u_err = data[3].std(ddof=1) / np.sqrt(REPLICAS)
    bias[h] = (data[3].mean() - u_exact, u_err)
    predicted = slope * h**2
    print(f"h={h:.2f}: T_kin = {t_kin:.5f}, T_conf = {t_conf:.5f}, "
          f"energy variance/canonical = {variance / var_exact:.4f}")
    print(f"  mismatch = {100 * mismatch:.3f} +- {100 * err:.3f} %, "
          f"predicted {100 * predicted:.3f} %")
    print(f"  potential energy bias per particle = "
          f"{bias[h][0]:.5f} +- {u_err:.5f}")
    assert np.all(np.isfinite(data))
    # Allowance: four standard errors plus the neglected fourth-order term.
    # The prediction assumes the shadow canonical density.  Relaxation can take
    # several hundred time units, so these runs may partly keep their canonical
    # start, and agreement here does not confirm the predicted coefficient.
    assert abs(mismatch - predicted) < 4 * err + 4 * predicted**2
    assert abs(t_kin / T - 1) < 2e-3
assert mismatch > 10 * err
assert bias[0.20][0] > 4 * bias[0.20][1]
assert abs(bias[0.05][0]) < bias[0.20][0] / 2
print(f"leading-order time step for 1% mismatch, if shadow canonical = {np.sqrt(0.01 / slope):.4f}")
print("checks complete")
```

Running it gives:

```
MICROCANONICAL TEST, U = r^2/2 + r^4/4 (reduced units)
energy E = 2.0
n=3: 1/kT from density of states = 0.766329
n=3: Rugh average, full gradient  = 0.766329
n=3: Rugh average, configurational = 0.766329
n=3: <F^2> = 5.461734, <L> = 8.125474
n=3: d<F^2>/dE = 3.939990
n=3: (<F^2>/<L>)/kT = 0.515106
n=2: 1/kT from density of states = 0.333333
n=2: configurational average (fails) = -0.666667
harmonic n=3: (<F^2>/<L>)/kT = 0.66667
harmonic n=30: (<F^2>/<L>)/kT = 0.96667
SHADOW HAMILTONIAN TEST, two coordinates, masses 1 and 3
max change of H at h=0.02: 2.291e-04
max change of shadow H at h=0.02: 4.956e-08
reduction on halving h: H 4.00, shadow H 16.00
canonical T_conf/T at h=0: 1.0000000000
h^2 coefficient of T_conf/T: quadrature 0.204177, formula 0.204177
h^2 coefficient of T_kin/T: quadrature -0.286037, formula -0.286037
harmonic trajectory, h*Omega=0.5: T_conf/T_kin = 1.06668, formula 1.06667
NOSE-HOOVER CHAIN (reduced units, unit mass and springs)
particles 64, replicas 100, kT = 1.0, thermostat time = 0.5
exact <q^2> = 0.43106, <q^4> = 0.45962
exact <L>/N = 3.29319, <tr K^2>/N = 15.30934
exact potential energy per particle = 0.38510
exact total-energy variance per particle = 0.85787
predicted h^2 coefficients: configurational 0.38740, kinetic 0.54887, sum 0.93626
production time per replica = 800
control h=0.05, 32 particles, thermostat time 1.0, Gaussian start:
  mismatch = 7.550 +- 0.507 %, energy variance/canonical = 1.2623
h=0.05: T_kin = 1.00000, T_conf = 1.00593, energy variance/canonical = 0.9938
  mismatch = 0.593 +- 0.421 %, predicted 0.234 %
  potential energy bias per particle = 0.00138 +- 0.00063
h=0.10: T_kin = 1.00001, T_conf = 1.01394, energy variance/canonical = 0.9718
  mismatch = 1.393 +- 0.379 %, predicted 0.936 %
  potential energy bias per particle = 0.00360 +- 0.00058
h=0.15: T_kin = 0.99998, T_conf = 1.01776, energy variance/canonical = 1.0702
  mismatch = 1.778 +- 0.411 %, predicted 2.107 %
  potential energy bias per particle = 0.00628 +- 0.00064
h=0.20: T_kin = 0.99999, T_conf = 1.04051, energy variance/canonical = 1.0461
  mismatch = 4.052 +- 0.387 %, predicted 3.745 %
  potential energy bias per particle = 0.01269 +- 0.00061
leading-order time step for 1% mismatch, if shadow canonical = 0.1033
checks complete
```
